# Intersubband gain and threshold current of a quantum cascade laser: verification in Python

```python
# Result under test: peak intersubband gain of a Lorentzian line,
#   g_p = 4 pi e^2 z^2 dn / (eps0 n lambda L_p W),
# and the cascade-laser threshold without backfilling,
#   J_th = eps0 n lambda L_p W (a_w + a_m) / (4 pi e Gamma z^2 tau_eff),
#   tau_eff = tau3 (1 - tau2/tau32),  1/tau3 = 1/tau32 + 1/tau31.
# z: dipole length; dn: sheet inversion per period; n: refractive index;
# lambda: vacuum wavelength; L_p: period length; W: full width at half maximum;
# a_w, a_m: waveguide and mirror loss; Gamma: modal gain over material gain;
# tau32, tau31: lifetimes of level 3 towards 2 and 1; tau2: lifetime of level 2.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import expit

e, eps0, c = const.e, const.epsilon_0, const.c
hbar_meV_ps = const.hbar / e * 1e15
kB_meV = const.k / e * 1e3

# Round model parameters, regime of a GaInAs/AlInAs laser near 9 um
E32, width = 135.0, 15.0                 # meV
half = width / 2
index, period, overlap = 3.2, 60e-9, 0.6
cavity, loss_wg = 3e-3, 1000.0           # m, 1/m
z0, t32, t31, t2 = 2.0, 2.4, 1.6, 0.3    # nm, ps, ps, ps
sheet, drop = 1e15, 150.0                # doping 1/m^2, injector spacing meV
T_lattice, T_hot, T_warm = 300.0, 500.0, 350.0
wavelength = const.h * c / (E32 * 1e-3 * e)
reflect = ((index - 1) / (index + 1))**2
loss_mirror = -np.log(reflect) / cavity
loss = loss_wg + loss_mirror
UNIT = 1e14                              # sheet density unit, 1/m^2


def gain_formula(z_nm):
    """Peak gain per unit sheet inversion, in m."""
    return (4*np.pi*e**2*(z_nm*1e-9)**2
            / (eps0*index*wavelength*period*width*1e-3*e))


def gain_simulated(z_nm, photon):
    """Gain per unit inversion from the work done by a real oscillating field."""
    z, field = z_nm*1e-9, 1e4
    w, w32, dephase = (x / hbar_meV_ps for x in (photon, E32, half))
    coupling = z*field*1e3 / hbar_meV_ps

    def bloch(t, y):
        re, im, inv = y
        drive = coupling*np.cos(w*t)
        return [w32*im - dephase*re,
                -w32*re - dephase*im + drive*inv,
                -4*drive*im]

    cycle = 2*np.pi / w
    times = 1.5 + np.arange(20*64)*cycle/64
    sol = solve_ivp(bloch, (0, times[-1]), [0, 0, 1], method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-13)
    dipole = -2*e*z*sol.y[0]
    field_rate = -field*w*1e12*np.sin(w*times)
    absorbed = np.mean(-dipole*field_rate)
    intensity = 0.5*index*c*eps0*field**2
    return -absorbed / (period*intensity)


def lifetimes(a32, a31, a2):
    a3 = 1 / (1/a32 + 1/a31)
    return a3, a3*(1 - a2/a32)


def threshold_formula(coef, a32, a31, a2, eta=1.0, backfill=0.0):
    """Threshold in kA/cm^2; eta is the fraction injected into level 3."""
    teff = lifetimes(a32, a31, a2)[1]
    need = loss / (overlap*coef) + backfill
    return e*need / ((eta*teff - (1 - eta)*a2)*1e-12) / 1e7


def run_laser(J, coef, a32, a31, a2, eta=1.0, backfill=0.0, end=500.0):
    """Final n3, n2 (in UNIT) and stimulated rate (1/ps) at current J."""
    pump = J*1e7 / e * 1e-12 / UNIT
    speed = c / index * 1e-12

    def rates(t, y):
        n3, n2, s = y
        stim = s*(n3 - n2)
        return [eta*pump - n3/a32 - n3/a31 - stim,
                (1 - eta)*pump + n3/a32 + stim - (n2 - backfill/UNIT)/a2,
                speed*(overlap*coef*(n3 - n2)*UNIT - loss)*s]

    sol = solve_ivp(rates, (0, end), [0, 0, 1e-3], method="LSODA",
                    rtol=1e-9, atol=1e-11)
    return sol.y[:, -1]


def threshold_simulated(*args, **kw):
    """Extrapolate the light output of two lasing currents to zero."""
    Ja, Jb = 5.0, 7.0
    sa, sb = (run_laser(J, *args, **kw)[2] for J in (Ja, Jb))
    assert sb > sa > 1e-3
    return Ja - sa*(Jb - Ja)/(sb - sa)


# Gain: time-domain work against the Lorentzian formula, on and off resonance.
# The tolerance covers the non-resonant term, of order (detuning^2+half^2)/(2 E32)^2.
gain_errors = []
for shift in (0.0, half, -width):
    line = half**2 / (shift**2 + half**2)
    formula = gain_formula(z0)*(E32 + shift)/E32*line
    gain_errors.append(gain_simulated(z0, E32 + shift)/formula - 1)
assert abs(gain_errors[0]) < 2e-3
assert max(map(abs, gain_errors)) < 7e-3

# Position of the true maximum of frequency times Lorentzian
best = minimize_scalar(lambda x: -x/((x - E32)**2 + half**2),
                       bounds=(E32 - 5, E32 + 5), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x - np.hypot(E32, half)) < 1e-4
height = -best.fun*half**2/E32

# Threshold and product law for three different designs
kT, kT_hot = kB_meV*T_lattice, kB_meV*T_hot
fill, fill_hot = (sheet*np.exp(-drop/x) for x in (kT, kT_hot))
designs = [(z0, t32, t31, t2), (1.5, 4.0, 2.0, 0.3), (2.5, 1.5, 1.5, 0.5)]
J_sim, product, product_t3, product_fill = [], [], [], []
for z, a32, a31, a2 in designs:
    coef = gain_simulated(z, E32)
    J = threshold_simulated(coef, a32, a31, a2)
    assert abs(J/threshold_formula(gain_formula(z), a32, a31, a2) - 1) < 2e-3
    a3, aeff = lifetimes(a32, a31, a2)
    J_fill = threshold_simulated(coef, a32, a31, a2, backfill=fill_hot)
    J_sim.append(J)
    product.append(J*z**2*aeff)
    product_t3.append(J*z**2*a3)
    product_fill.append(J_fill*z**2*aeff)


def spread(values):
    return max(values)/min(values) - 1


assert spread(product) < 1e-3
assert spread(product_t3) > 0.1 and spread(product_fill) > 0.1

# Light dies just below threshold and lives just above it
coef0 = gain_formula(z0)
t3, teff = lifetimes(t32, t31, t2)
J0 = threshold_formula(coef0, t32, t31, t2)
below = run_laser(0.97*J0, coef0, t32, t31, t2, end=3000.0)[2]
above = run_laser(1.03*J0, coef0, t32, t31, t2, end=3000.0)[2]
assert abs(below) < 1e-6 and above > 1e-3
# A slow lower level prevents inversion at any current
slow = run_laser(5.0, coef0, t32, t31, 3.0)
assert slow[0] < slow[1]

# Neglected effects
J_fill = threshold_formula(coef0, t32, t31, t2, backfill=fill)
J_hot = threshold_formula(coef0, t32, t31, t2, backfill=fill_hot)
eta = 0.9
J_eta = threshold_formula(coef0, t32, t31, t2, eta=eta)

# Degenerate reservoir: one parabolic subband filled by Fermi statistics
mass2, mass3 = 0.046, 0.052
states = mass2*const.m_e*const.k*T_lattice/(np.pi*const.hbar**2)
filling = sheet/states


def fermi(mu):
    return quad(lambda x: expit(mu - x), 0, 60, epsabs=1e-12)[0]


mu = brentq(lambda m: fermi(m) - filling, -10, 10)
degenerate = fermi(mu - drop/kT)/(filling*np.exp(-drop/kT))
assert abs(degenerate/(np.expm1(filling)/filling) - 1) < 2e-3

# Thermal escape from level 3 over an activation energy
attempt, barrier = 0.2, 200.0
escape = attempt*np.exp(barrier/kT_hot)
t31_leak = 1/(1/t31 + 1/escape)
J_leak = threshold_formula(coef0, t32, t31_leak, t2)
assert abs(J_leak/J0 - (1 + t3/escape)) < 1e-9

# Warmer lattice: phonon emission rates grow with 1 + occupation
phonon = 34.0
occ = [1/np.expm1(phonon/(kB_meV*T)) for T in (T_lattice, T_warm)]
heat = (1 + occ[1])/(1 + occ[0])
J_warm = threshold_formula(coef0, t32/heat, t31/heat, t2/heat)

# Nonparabolicity: transition energy falls with in-plane kinetic energy
slip = kT_hot*(mass3/mass2 - 1)


def smeared(x):
    return quad(lambda u: np.exp(-u)/(1 + ((x + slip*u)/half)**2), 0, 40)[0]


peak = -minimize_scalar(lambda x: -smeared(x), bounds=(-20, 5),
                        method="bounded").fun
J_np = threshold_formula(coef0*peak, t32, t31, t2)

# Nondegenerate backfill, injection efficiency, escape, faster phonon emission
# and the averaged Lorentzian together, formula against simulated laser
t31_all = 1/(heat/t31 + 1/escape)
args = (coef0*peak, t32/heat, t31_all, t2/heat)
J_all = threshold_formula(*args, eta=eta, backfill=fill_hot)
J_all_sim = threshold_simulated(*args, eta=eta, backfill=fill_hot)
assert abs(J_all_sim/J_all - 1) < 1e-4

# Current ceiling without lasing: resonant tunnelling from injector (0) into
# level 3 (1), with instant return from level 3 to the injector
splitting, t_coh = 8.0, 0.1              # meV, ps
omega = splitting/2/hbar_meV_ps
tunnel = 2*omega**2*t_coh
share = tunnel/(2*tunnel + 1/t3)
H = np.array([[0, omega], [omega, 0]])
columns = []
for k in range(4):
    r = np.zeros(4, complex)
    r[k] = 1
    r = r.reshape(2, 2)
    d = -1j*(H@r - r@H)
    d[0, 1] -= r[0, 1]/t_coh
    d[1, 0] -= r[1, 0]/t_coh
    d[0, 0] += r[1, 1]/t3
    d[1, 1] -= r[1, 1]/t3
    columns.append(d.ravel())
system = np.vstack([np.array(columns).T, [1, 0, 0, 1]])
steady = np.linalg.lstsq(system, np.array([0, 0, 0, 0, 1]), rcond=None)[0]
assert abs(steady[3].real - share) < 1e-9
J_max = e*sheet*share/(t3*1e-12)/1e7
assert J_max > J_all
bias_field = (E32 + drop)*1e-3/(period*100)/1e6

dn = loss/(overlap*coef0)
n3 = J0*1e7*t3*1e-12/e
print(f"transition energy {E32:.0f} meV, full width {width:.0f} meV")
print(f"wavelength {wavelength*1e6:.3f} um, index {index}")
print(f"period {period*1e9:.0f} nm, overlap {overlap}, dipole {z0} nm")
print(f"tau32 {t32} ps, tau31 {t31} ps, tau2 {t2} ps")
print(f"tau3 {t3:.3f} ps, tau_eff {teff:.3f} ps")
print(f"cavity {cavity*1e3:.0f} mm, facet reflectivity {reflect:.4f}")
print(f"waveguide loss {loss_wg/100:.1f} /cm, mirror {loss_mirror/100:.2f} /cm")
print(f"total loss {loss/100:.2f} /cm")
print(f"material gain at threshold {loss/overlap/100:.2f} /cm")
print(f"gain per inversion {coef0*1e12:.3f} /cm per 1e10 cm^-2")
print(f"threshold inversion {dn/1e13:.3f} 1e9 cm^-2")
print(f"n3 {n3/1e13:.3f}, n2 {n3*t2/t32/1e13:.3f} 1e9 cm^-2 at threshold")
print(f"material gain per current {loss/overlap/100/J0:.2f} cm/kA")
print(f"J_th formula {J0:.4f} kA/cm^2 = {J0*1e7:.3e} A/m^2")
print(f"J_th simulated {J_sim[0]:.4f} kA/cm^2")
print("gain, simulated/formula - 1, at detuning 0, +7.5, -15 meV:",
      " ".join(f"{x:.2e}" for x in gain_errors))
print(f"maximum of resonant gain formula shifted by {best.x - E32:.3f} meV,"
      f" height ratio {height:.5f}")
for d, J, p, q, r in zip(designs, J_sim, product, product_t3, product_fill):
    print(f"design z {d[0]} nm, tau32 {d[1]}, tau31 {d[2]}, tau2 {d[3]} ps:")
    print(f"  tau_eff {lifetimes(*d[1:])[1]:.3f} ps, J_th {J:.4f} kA/cm^2")
    print(f"  J z^2 tau_eff {p:.4f}, J z^2 tau3 {q:.4f},"
          f" first with 500 K backfill {r:.4f} kA/cm^2 nm^2 ps")
print(f"stimulated rate at 0.97 J_th {below:.1e}, at 1.03 J_th {above:.4f} /ps")
print(f"tau2 = 3.0 ps, 5 kA/cm^2: n3 {slow[0]*10:.2f},"
      f" n2 {slow[1]*10:.2f} 1e9 cm^-2")
print(f"doping {sheet/1e15:.1f} 1e11 cm^-2, injector spacing {drop:.0f} meV")
print(f"backfill 300 K {fill/1e13:.3f}, 500 K {fill_hot/1e13:.3f} 1e9 cm^-2")
print(f"J_th with backfill: 300 K {J_fill:.3f}, 500 K {J_hot:.3f} kA/cm^2")
print(f"degeneracy multiplies 300 K backfill by {degenerate:.3f}")
print(f"J_th with injection efficiency {eta}: {J_eta:.3f} kA/cm^2")
print(f"escape: attempt {attempt} ps, barrier {barrier:.0f} meV,"
      f" 500 K: time {escape:.1f} ps")
print(f"J_th with escape {J_leak:.3f} kA/cm^2")
print(f"phonon {phonon:.0f} meV, emission rate factor 300 to 350 K {heat:.3f}")
print(f"J_th with lifetimes scaled to 350 K by phonon emission only {J_warm:.3f} kA/cm^2")
print(f"in-plane masses {mass2}, {mass3} m_e; energy slip {slip:.2f} meV")
print(f"averaged Lorentzian alone: peak factor {peak:.3f}, J_th {J_np:.3f} kA/cm^2 (500 K)")
print(f"J_th five effects combined {J_all:.3f} kA/cm^2, ratio to simple {J_all/J0:.2f}")
print(f"tunnel splitting {splitting:.0f} meV, coherence time {t_coh} ps")
print(f"tunnel rate {tunnel:.2f} /ps, share in level 3 {share:.3f}")
print(f"current ceiling without lasing, instant return to injector: {J_max:.2f} kA/cm^2")
print(f"field at injector alignment {bias_field:.4f} MV/cm")
print("no test failed")
```

Output:

```
transition energy 135 meV, full width 15 meV
wavelength 9.184 um, index 3.2
period 60 nm, overlap 0.6, dipole 2.0 nm
tau32 2.4 ps, tau31 1.6 ps, tau2 0.3 ps
tau3 0.960 ps, tau_eff 0.840 ps
cavity 3 mm, facet reflectivity 0.2744
waveguide loss 10.0 /cm, mirror 4.31 /cm
total loss 14.31 /cm
material gain at threshold 23.85 /cm
gain per inversion 34.388 /cm per 1e10 cm^-2
threshold inversion 6.936 1e9 cm^-2
n3 7.927, n2 0.991 1e9 cm^-2 at threshold
material gain per current 18.03 cm/kA
J_th formula 1.3229 kA/cm^2 = 1.323e+07 A/m^2
J_th simulated 1.3241 kA/cm^2
gain, simulated/formula - 1, at detuning 0, +7.5, -15 meV: -9.03e-04 -1.53e-03 -4.35e-03
maximum of resonant gain formula shifted by 0.208 meV, height ratio 1.00077
design z 2.0 nm, tau32 2.4, tau31 1.6, tau2 0.3 ps:
  tau_eff 0.840 ps, J_th 1.3241 kA/cm^2
  J z^2 tau_eff 4.4491, J z^2 tau3 5.0847, first with 500 K backfill 6.4208 kA/cm^2 nm^2 ps
design z 1.5 nm, tau32 4.0, tau31 2.0, tau2 0.3 ps:
  tau_eff 1.233 ps, J_th 1.6032 kA/cm^2
  J z^2 tau_eff 4.4488, J z^2 tau3 4.8095, first with 500 K backfill 5.5579 kA/cm^2 nm^2 ps
design z 2.5 nm, tau32 1.5, tau31 1.5, tau2 0.5 ps:
  tau_eff 0.500 ps, J_th 1.4238 kA/cm^2
  J z^2 tau_eff 4.4494, J z^2 tau3 6.6741, first with 500 K backfill 7.5302 kA/cm^2 nm^2 ps
stimulated rate at 0.97 J_th 4.9e-09, at 1.03 J_th 0.0263 /ps
tau2 = 3.0 ps, 5 kA/cm^2: n3 29.96, n2 37.45 1e9 cm^-2
doping 1.0 1e11 cm^-2, injector spacing 150 meV
backfill 300 K 0.302, 500 K 3.077 1e9 cm^-2
J_th with backfill: 300 K 1.381, 500 K 1.910 kA/cm^2
degeneracy multiplies 300 K backfill by 1.107
J_th with injection efficiency 0.9: 1.531 kA/cm^2
escape: attempt 0.2 ps, barrier 200 meV, 500 K: time 20.7 ps
J_th with escape 1.384 kA/cm^2
phonon 34 meV, emission rate factor 300 to 350 K 1.082
J_th with lifetimes scaled to 350 K by phonon emission only 1.431 kA/cm^2
in-plane masses 0.046, 0.052 m_e; energy slip 5.62 meV
averaged Lorentzian alone: peak factor 0.805, J_th 1.644 kA/cm^2 (500 K)
J_th five effects combined 2.917 kA/cm^2, ratio to simple 2.20
tunnel splitting 8 meV, coherence time 0.1 ps
tunnel rate 7.39 /ps, share in level 3 0.467
current ceiling without lasing, instant return to injector: 7.80 kA/cm^2
field at injector alignment 0.0475 MV/cm
no test failed
```
